# Partial f-sum rules for l → l±1, with hydrogen 2p: a program that tests the result

```python
"""Partial oscillator-strength sum rules for one electron in a local central V(r).

For a level (n,l), summed over every final level of angular momentum lf:
    lf = l+1 :  (l+1)(2l+3) / (3(2l+1))
    lf = l-1 : -l(2l-1) / (3(2l+1))
with f = (2/3) (E_final - E_initial) max(l,lf)/(2l+1) R^2, where
R = integral of u_final * r * u_initial dr, and u = r times the radial function.
Atomic units are used internally; printed energies are in eV, lengths in angstrom.
Hydrogen has a fixed nucleus. Bound and continuum final states are both included.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln, lpmv, zeta

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10


def rule(l, lf):
    if lf == l + 1:
        return (l + 1) * (2 * l + 3) / (3 * (2 * l + 1))
    return -l * (2 * l - 1) / (3 * (2 * l + 1))


def prefactor(l, lf):
    return 2 / 3 * max(l, lf) / (2 * l + 1)


# ---------- angular factors by integration over the sphere ----------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(14)
phi_nodes = 2 * np.pi * np.arange(24) / 24
COS, PHI = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
SPHERE_WEIGHT = cos_weights[:, None] * (2 * np.pi / 24) * np.ones_like(PHI)
SIN = np.sqrt(1 - COS**2)
UNIT_VECTOR = [SIN * np.cos(PHI), SIN * np.sin(PHI), COS]


def harmonic(l, m):
    """Spherical harmonic up to a sign, which squared moduli do not feel."""
    p = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - p) / math.factorial(l + p))
    return norm * lpmv(p, l, COS) * np.exp(1j * m * PHI)


def angular_strength(l, m, lf):
    """Squared x, y, z elements of the unit vector, summed over final m."""
    total = np.zeros(3)
    for mf in range(-lf, lf + 1):
        product = np.conj(harmonic(lf, mf)) * harmonic(l, m) * SPHERE_WEIGHT
        total += [abs(np.sum(product * comp))**2 for comp in UNIT_VECTOR]
    return total


for l in range(4):
    for lf in (l - 1, l + 1):
        if lf < 0:
            continue
        top = max(l, lf)
        for m in range(-l, l + 1):
            strength = angular_strength(l, m, lf)
            assert abs(strength.sum() - top / (2 * l + 1)) < 1e-11
            assert abs(strength[2] - (top**2 - m**2) / (4 * top**2 - 1)) < 1e-11

# ---------- general l in a non-Coulomb well, by diagonalization ----------
step = 0.025
r_grid = step * np.arange(1, 1001)
well = -2 * np.exp(-r_grid / 5) / r_grid + 0.02 * r_grid**2
off_diagonal = np.full(r_grid.size - 1, -0.5 / step**2)


def grid_sum(l, lf, extra=0.0):
    """Sum from the first radially excited level; extra acts only in lf."""
    diag_i = 1 / step**2 + well + l * (l + 1) / (2 * r_grid**2)
    diag_f = 1 / step**2 + well + lf * (lf + 1) / (2 * r_grid**2) + extra
    e_i, u_i = eigh_tridiagonal(diag_i, off_diagonal, select="i",
                                select_range=(1, 1))
    e_f, u_f = eigh_tridiagonal(diag_f, off_diagonal)
    u_i = u_i[:, 0]
    radial = u_f.T @ (r_grid * u_i)
    return prefactor(l, lf) * np.sum((e_f - e_i[0]) * radial**2), u_i


print("Model well, first radially excited level: f-sum on grid | rule")
for l in range(4):
    for lf in (l - 1, l + 1):
        if lf >= 0:
            value, _ = grid_sum(l, lf)
            # second-order finite differences limit the agreement
            assert abs(value - rule(l, lf)) < 2e-3
            print(f"  l={l} -> {lf}: {value:9.5f} | {rule(l, lf):9.5f}")

extra_potential = np.exp(-r_grid**2 / 8)
broken, u_start = grid_sum(1, 2, extra_potential)
predicted_shift = prefactor(1, 2) * np.sum(u_start**2 * r_grid**2 * extra_potential)
assert abs(broken - rule(1, 2) - predicted_shift) < 2e-3
assert abs(broken - rule(1, 2)) > 0.05
print(f"  l=1 -> 2 with extra potential in l=2 only: f-sum {broken:.4f}")
print(f"  predicted shift of that sum: {predicted_shift:.4f}")

# ---------- hydrogen 2p: discrete final states ----------
lag_nodes, lag_weights = np.polynomial.laguerre.laggauss(40)
E_2P = -1 / 8


def bound_radial(n, lf):
    """Radial integral between 2p and (n,lf); the quadrature is exact here."""
    decay = 0.5 + 1 / n
    r = lag_nodes / decay
    norm = math.exp(0.5 * (gammaln(n - lf) - gammaln(n + lf + 1))) / n
    final = norm * (2 * r / n)**(lf + 1) * eval_genlaguerre(
        n - lf - 1, 2 * lf + 1, 2 * r / n)
    return np.sum(lag_weights * r**3 / math.sqrt(24) * final) / decay


def bound_f(n, lf):
    return prefactor(1, lf) * (-0.5 / n**2 - E_2P) * bound_radial(n, lf)**2


# ---------- hydrogen 2p: continuum final states ----------
def continuum_radial(k, lf):
    """Radial integral with the energy-normalised Coulomb wave, E = k^2/2."""
    k = np.asarray(k, dtype=float)
    s = 0.5 + 1j * k
    z = 2j * k / s
    c = 2 * lf + 2
    c_minus_a = lf + 1 - 1j / k
    order = 3 - lf
    polynomial = np.zeros_like(s)
    term = np.ones_like(s)
    for j in range(order + 1):
        polynomial = polynomial + (-1)**j * math.comb(order, j) * term
        term = term * (c_minus_a + j) / (c + j) * z
    laplace = (math.factorial(lf + 4) * s**(-(lf + 5))
               * (np.conj(s) / s)**(-4 - 1j / k) * polynomial)
    coulomb_sq = (2 * np.pi / k) / (1 - np.exp(-2 * np.pi / k))
    for j in range(1, lf + 1):
        coulomb_sq = coulomb_sq * (j**2 + 1 / k**2) / (j * (2 * j + 1))**2
    value = (np.sqrt(2 * coulomb_sq / (np.pi * k)) * k**(lf + 1)
             / math.sqrt(24) * laplace)
    assert np.max(np.abs(value.imag)) < 1e-8
    return value.real


def continuum_density(k, lf):
    """df/dE per hartree."""
    return prefactor(1, lf) * (k**2 / 2 - E_2P) * continuum_radial(k, lf)**2


# direct quadrature with library Coulomb functions checks the closed integral
x_nodes, x_weights = np.polynomial.legendre.leggauss(100)
r_direct = 30 * (x_nodes + 1)
for k in (0.4, 1.3):
    for lf in (0, 2):
        wave = np.array([float(mp.re(mp.coulombf(lf, -1 / k, k * r)))
                         for r in r_direct])
        direct = 30 * np.sum(x_weights * r_direct**3 * np.exp(-r_direct / 2)
                             / math.sqrt(24) * math.sqrt(2 / (math.pi * k)) * wave)
        assert abs(direct - continuum_radial(k, lf)) < 1e-6

t_nodes, t_weights = np.polynomial.legendre.leggauss(240)
t = 0.5 * (t_nodes + 1)
k_nodes = t / (1 - t)
k_weights = 0.5 * t_weights / (1 - t)**2

N_MAX = 60
print(f"Hydrogen 2p level energy: {E_2P * HARTREE_EV:.4f} eV")
print(f"hbar^2/m_e: {HARTREE_EV * BOHR_ANG**2:.5f} eV angstrom^2")
radial_sums = {}
for lf, letter in ((0, "s"), (2, "d")):
    print(f"2p -> n{letter}: n, gap (eV), |R| (angstrom), f")
    for n in range(lf + 1, lf + 6):
        gap = (-0.5 / n**2 - E_2P) * HARTREE_EV
        length = abs(bound_radial(n, lf)) * BOHR_ANG
        print(f"  {n}  {gap:9.4f}  {length:8.5f}  {bound_f(n, lf):9.6f}")
    explicit = sum(bound_f(n, lf) for n in range(lf + 1, N_MAX + 1))
    # n^3 f is smooth in 1/n^2: two values fix the far Rydberg tail
    half = N_MAX // 2
    g_half, g_full = half**3 * bound_f(half, lf), N_MAX**3 * bound_f(N_MAX, lf)
    slope = (g_half - g_full) / (1 / half**2 - 1 / N_MAX**2)
    limit = g_full - slope / N_MAX**2
    tail = limit * zeta(3, N_MAX + 1) + slope * zeta(5, N_MAX + 1)
    threshold = float(continuum_density(1e-3, lf))
    assert abs(threshold / limit - 1) < 1e-3
    continuum = np.sum(k_weights * k_nodes * continuum_density(k_nodes, lf))
    total = explicit + tail + continuum
    assert abs(total - rule(1, lf)) < 1e-6
    radial_sums[lf] = total / prefactor(1, lf)
    print(f"  bound sum to n={N_MAX}: {explicit:.7f}; tail: {tail:.7f}")
    print(f"  all bound: {explicit + tail:.7f}; continuum: {continuum:.7f}")
    print(f"  limit of n^3 f: {limit:.5f}; E_h df/dE at threshold: {threshold:.5f}")
    print(f"  total f: {total:.7f}; rule: {rule(1, lf):.7f}")
    print(f"  sum of gap*R^2: {radial_sums[lf] * HARTREE_EV * BOHR_ANG**2:.4f}"
          " eV angstrom^2")
    if lf == 0:
        absorption = total - bound_f(1, 0)
        assert bound_f(1, 0) < 0 < absorption < -bound_f(1, 0)
        print(f"  absorption into all s states above 2p: {absorption:.7f}")

grand_total = sum(prefactor(1, lf) * radial_sums[lf] for lf in (0, 2))
assert abs(grand_total - 1) < 2e-6
print(f"2p total over s and d: {grand_total:.7f}")

# ---------- fixed m and light polarised along z ----------
print("2p, z-polarised light: m, f-sum to s, f-sum to d")
for m in (0, 1):
    to_s = 2 * radial_sums[0] * angular_strength(1, m, 0)[2]
    to_d = 2 * radial_sums[2] * angular_strength(1, m, 2)[2]
    assert abs(to_s + (1 - m**2) / 3) < 5e-6
    assert abs(to_d - (4 - m**2) / 3) < 5e-6
    print(f"  {m}  {to_s:9.6f}  {to_d:9.6f}")

print("done: every assertion held")
```

Running it gives:

```
Model well, first radially excited level: f-sum on grid | rule
  l=0 -> 1:   0.99985 |   1.00000
  l=1 -> 0:  -0.11114 |  -0.11111
  l=1 -> 2:   1.11106 |   1.11111
  l=2 -> 1:  -0.40003 |  -0.40000
  l=2 -> 3:   1.39996 |   1.40000
  l=3 -> 2:  -0.71431 |  -0.71429
  l=3 -> 4:   1.71425 |   1.71429
  l=1 -> 2 with extra potential in l=2 only: f-sum 1.8545
  predicted shift of that sum: 0.7434
Hydrogen 2p level energy: -3.4014 eV
hbar^2/m_e: 7.61996 eV angstrom^2
2p -> ns: n, gap (eV), |R| (angstrom), f
  1   -10.2043   0.68278  -0.138732
  2     0.0000   2.74969   0.000000
  3     1.8897   0.49658   0.013590
  4     2.5511   0.20231   0.003045
  5     2.8572   0.12067   0.001213
  bound sum to n=60: -0.1189388; tail: 0.0000139
  all bound: -0.1189248; continuum: 0.0078137
  limit of n^3 f: 0.10178; E_h df/dE at threshold: 0.10178
  total f: -0.1111111; rule: -0.1111111
  sum of gap*R^2: -3.8100 eV angstrom^2
  absorption into all s states above 2p: 0.0276211
2p -> nd: n, gap (eV), |R| (angstrom), f
  3     1.8897   2.51253   0.695785
  4     2.5511   0.90474   0.121795
  5     2.8572   0.51599   0.044370
  6     3.0235   0.35022   0.021629
  7     3.1238   0.26016   0.012331
  bound sum to n=60: 0.9277337; tail: 0.0004456
  all bound: 0.9281794; continuum: 0.1829317
  limit of n^3 f: 3.25692; E_h df/dE at threshold: 3.25698
  total f: 1.1111111; rule: 1.1111111
  sum of gap*R^2: 19.0499 eV angstrom^2
2p total over s and d: 1.0000000
2p, z-polarised light: m, f-sum to s, f-sum to d
  0  -0.333333   1.333333
  1  -0.000000   1.000000
done: every assertion held
```
